# Margin comments on the symmetries of the elastic tensor and on Voigt's factors

**Statement and conventions.** Stress $\sigma_{ij}$ is the force per area along $x_i$ on a face with outward normal $x_j$. Strain is $\varepsilon_{ij}=\tfrac12(g_{ij}+g_{ji})$ with the displacement gradient $g_{ij}=\partial u_i/\partial x_j$, taken small. Repeated Latin tensor indices $i,j,k,l,p,q$ are summed from 1 to 3. The linear law and its inverse are

$$\sigma_{ij}=C_{ijkl}\,\varepsilon_{kl},\qquad \varepsilon_{ij}=S_{ijkl}\,\sigma_{kl}.$$

Voigt's map is $1=11$, $2=22$, $3=33$, $4=23$, $5=31$, $6=12$. Let $n_m$ be the number of ordered pairs behind the index $m$: $n_m=1$ for $m=1,2,3$ and $n_m=2$ for $m=4,5,6$. With $ij$ a pair behind $m$, the six-component quantities are $\sigma_m=\sigma_{ij}$ and $e_m=n_m\varepsilon_{ij}$, so that $e_4=2\varepsilon_{23}$ is an engineering shear. Sums over $m,n,r$ are written out. The claims are

$$C_{ijkl}=C_{jikl}=C_{ijlk}=C_{klij},\qquad C_{mn}=C_{ijkl},\qquad S_{mn}=n_m n_n S_{ijkl}.$$

## First route: from the stress law

**"Strain is symmetric, hence $C_{ijkl}=C_{ijlk}$."** This step is a choice. Add to $C_{ijkl}$ a term $q_{ij}a_{kl}$ with $a_{kl}=-a_{lk}$. The stress changes by $q_{ij}a_{kl}\varepsilon_{kl}$, which vanishes because an antisymmetric tensor is contracted with a symmetric one. The law therefore leaves the part of $C_{ijkl}$ that is antisymmetric in $kl$ undetermined, and it is set to zero. Of the 81 components, $9\times6=$ 54 remain independent.

**"Stress is symmetric."** Take a cube of side $a$ and density $\rho$ without body couples or couple stresses. To leading order in $a$, the torque about the axis through its centre along $x_3$ is $(\sigma_{21}-\sigma_{12})a^3$, and the moment of inertia is $\rho a^5/6$. The angular acceleration $6(\sigma_{21}-\sigma_{12})/(\rho a^2)$ stays finite for $a\to0$ if $\sigma_{21}=\sigma_{12}$, and diverges otherwise. The other two axes give the other two equalities.

**"Hence $C_{ijkl}=C_{jikl}$."** Symmetry of the stress for every strain reads $(C_{ijkl}-C_{jikl})\varepsilon_{kl}=0$ for every symmetric $\varepsilon_{kl}$. This removes the part of the bracket symmetric in $kl$. The antisymmetric part is already zero by the choice above, so the whole bracket vanishes. The count falls to $6\times6=$ 36.

**"An energy exists, hence $C_{ijkl}=C_{klij}$."** The existence of the energy can be derived from the stress law and the second law of thermodynamics. Lead the strain slowly round the closed path

$$\varepsilon_{ij}(t)=A_{ij}\cos t+B_{ij}\sin t,\qquad 0\le t\le 2\pi,$$

with constant symmetric tensors $A$ and $B$, in contact with one heat bath. The work done on the body per volume is

$$w=\oint\sigma_{ij}\,d\varepsilon_{ij}=\int_0^{2\pi}C_{ijkl}(A_{kl}\cos t+B_{kl}\sin t)(-A_{ij}\sin t+B_{ij}\cos t)\,dt .$$

The integrals of $\sin t\cos t$ vanish, and those of $\sin^2t$ and $\cos^2t$ are $\pi$. After renaming indices in one term,

$$w=\pi\,(C_{ijkl}-C_{klij})\,B_{ij}A_{kl}.$$

Kelvin's form of the second law forbids a net gain of work from such a cycle, so $w\ge0$. The reversed path obeys the same stress law and has work $-w$, so $-w\ge0$ as well. Thus $w=0$ for all symmetric $A$ and $B$.

Now choose $B$ with unit entries at one pair $ij$ and its mirror $ji$, and $A$ likewise at $kl$ and $lk$, all other entries being zero. The bracket has both minor symmetries, so the sum is a positive integer times one component of the bracket. That component is zero, which gives $C_{ijkl}=C_{klij}$. A symmetric $6\times6$ array has $6\cdot7/2=$ 21 independent entries.

With this symmetry, $W=\tfrac12C_{ijkl}\varepsilon_{ij}\varepsilon_{kl}$ has the differential $dW=\sigma_{ij}\,d\varepsilon_{ij}$. The strain energy is here a consequence.

**"Contract the indices."** In the sum for $\sigma_{ij}$ the pairs $23$ and $32$ both occur:

$$C_{ij23}\varepsilon_{23}+C_{ij32}\varepsilon_{32}=C_{ij23}\,(2\varepsilon_{23})=C_{ij23}\,e_4 .$$

The engineering shear absorbs the 2, and the same happens for $e_5$ and $e_6$. Hence $\sigma_m=\sum_n C_{mn}e_n$ with $C_{mn}=C_{ijkl}$ and no factor.

In the inverse law two separate factors arise. The compliance is given the same minor symmetries: $\varepsilon_{ij}$ is symmetric, and the part antisymmetric in $kl$ is again set to zero. The sum over stresses meets each shear stress twice, and stress has no factor that could absorb this:

$$\varepsilon_{ij}=\sum_n n_n S_{ijkl}\,\sigma_n ,$$

where $kl$ is a pair behind $n$. Passing from $\varepsilon_{ij}$ to $e_m$ multiplies the left side by $n_m$. Therefore

$$e_m=\sum_n S_{mn}\sigma_n,\qquad S_{mn}=n_m n_n S_{ijkl}.$$

The factor is 1, 2 or 4 for zero, one or two Voigt indices among 4, 5, 6.

## Second route: from the energy and its invariance

**"Write $W=\tfrac12C_{ijkl}\varepsilon_{ij}\varepsilon_{kl}$ and read off the symmetry."** The formula for $W$ alone does not suffice. A term $R_{ijkl}=-R_{klij}$ added to $C_{ijkl}$ drops out of $W$. The conclusion follows if the coefficients are defined as second derivatives of the energy. This route begins there and assumes neither a symmetric stress nor a dependence on strain alone.

Let $W(g)$ be the energy per reference volume as a function of all nine displacement gradients, twice continuously differentiable, with a stress-free reference state. Put $W=0$ at $g=0$. The linear term is absent, and to second order

$$W=\tfrac12A_{ijkl}\,g_{ij}g_{kl},\qquad A_{ijkl}=\left.\frac{\partial^2W}{\partial g_{ij}\,\partial g_{kl}}\right|_{g=0}.$$

The order of differentiation can be exchanged, so $A_{ijkl}=A_{klij}$. The major symmetry comes first here, with $9\cdot10/2=$ 45 constants.

**"A rotation costs no energy."** Rotate the deformed body by $1+\omega+\dots$ with small antisymmetric $\omega_{ij}$. The gradient becomes $g+\omega$ plus terms of second order. As $W$ has no linear term, those second-order terms enter $W$ at third order or higher. Invariance at second order is then

$$A_{ijkl}\,\omega_{ij}g_{kl}+\tfrac12A_{ijkl}\,\omega_{ij}\omega_{kl}=0$$

for every $g$ and every antisymmetric $\omega$. Setting $g=0$ shows that the second term vanishes by itself. The first then vanishes for every $g$, so $A_{ijkl}\omega_{ij}=0$. Taking $\omega_{12}=-\omega_{21}$ as the nonzero entries gives $A_{12kl}=A_{21kl}$, and the other two choices complete $A_{ijkl}=A_{jikl}$. The major symmetry carries this over to the second pair, $A_{ijkl}=A_{ijlk}$.

The antisymmetric part of $g$ now drops out of $W$, and $A_{ijkl}$ is the tensor $C_{ijkl}$. The stress $\partial W/\partial g_{ij}=C_{ijkl}\varepsilon_{kl}$ is symmetric as a result. What remains is a quadratic form in six strains, with 21 coefficients.

**"Differentiate with respect to strain."** If $\varepsilon_{23}$ and $\varepsilon_{32}$ are treated as one variable, the derivative of $W$ with respect to it is $2\sigma_{23}$, since both entries move. The variable $e_4$ repairs this: $\varepsilon_{23}=\varepsilon_{32}=e_4/2$ gives $\partial W/\partial e_4=\sigma_{23}=\sigma_4$.

**"Contract the indices."** Define $C_{mn}=\partial^2W/\partial e_m\partial e_n$. By the chain rule, index $m$ contributes $n_m$ equal tensor terms, each with the derivative $\partial\varepsilon_{ij}/\partial e_m=1/n_m$. The product is 1 for each index, so $C_{mn}=C_{ijkl}$.

For the compliance let the quadratic form be invertible, and take the complementary energy $W^*$, the stationary value of $\sigma_{ij}\varepsilon_{ij}-W$ with respect to strain at fixed stress:

$$W^*=\tfrac12S_{ijkl}\,\sigma_{ij}\sigma_{kl},\qquad \sigma_{ij}\varepsilon_{ij}=\sum_m\sigma_m e_m .$$

The second equation shows that $\sigma_m$ and $e_m$ are conjugate, so $e_m=\partial W^*/\partial\sigma_m$ and $S_{mn}=\partial^2W^*/\partial\sigma_m\partial\sigma_n$. Index $m$ again contributes $n_m$ equal tensor terms, but now each has the derivative $\partial\sigma_{ij}/\partial\sigma_m=1$. The result is $S_{mn}=n_mn_nS_{ijkl}$.

## What each route assumes

| | First route | Second route |
|---|---|---|
| Starting point | linear law between stress and small strain | energy density, twice continuously differentiable in $g$ |
| Minor symmetries | no couples; antisymmetric part in $kl$ set to zero | stress-free reference state; no energy cost of rotation |
| Major symmetry | second law for slow cycles at one temperature | exchange of second derivatives |
| Compliance | invertible law | invertible quadratic form |

Without the second law the first route stops at 36 constants. In the second route this stage does not occur, because the major symmetry is present from the start. If $W$ is the free energy at fixed temperature, the second route gives isothermal constants; if it is the internal energy at fixed entropy, it gives adiabatic ones. Neither route uses crystal symmetry.

## Comments on the inverse and on alpha-quartz

**"$S$ is the inverse of $C$."** This holds for the $6\times6$ matrices. The $9\times9$ array $C_{ijkl}$, with rows $ij$ and columns $kl$, has no inverse, since $C_{ijkl}\omega_{kl}=0$ for antisymmetric $\omega$. On symmetric tensors the relation is

$$C_{ijpq}S_{pqkl}=\tfrac12(\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk}).$$

The factors fit: with $ij$ behind $m$ and $kl$ behind $n$, the left side is $\sum_r n_r C_{mr}S_{rn}/(n_rn_n)=\delta_{mn}/n_n$. This is 1 for a normal component and $\tfrac12$ for a shear, as on the right side.

**"In quartz $C_{56}=C_{14}$, but $S_{56}=2S_{14}$."** The 2 is a product of the notation. Take point group $D_3$ with the threefold axis along $x_3$ and a twofold axis along $x_1$. Combine the stresses into

$$p=\sigma_{13}+i\sigma_{23},\qquad q=\sigma_{11}-\sigma_{22}+2i\sigma_{12}.$$

Turning the axes by $\theta$ about $x_3$ multiplies $p$ by $e^{-i\theta}$ and $q$ by $e^{-2i\theta}$. For a third of a turn $pq$ is unchanged, while $p\bar q$ is not. The half turn about $x_1$ sends $p\to-\bar p$ and $q\to\bar q$, which reverses the real part of $pq$ and keeps the imaginary part. The coupling between $p$ and $q$ in $W^*$ is therefore

$$k\,\mathrm{Im}(pq)=k\,[\sigma_{23}(\sigma_{11}-\sigma_{22})+2\sigma_{13}\sigma_{12}]=k\,[\sigma_4(\sigma_1-\sigma_2)+2\sigma_5\sigma_6].$$

Second derivatives give $S_{14}=k$, $S_{24}=-k$ and $S_{56}=2k$. Dividing by the factors 2 and 4,

$$S_{1123}=\tfrac12S_{14}=\tfrac12k,\qquad S_{3112}=\tfrac14S_{56}=\tfrac12k .$$

The two tensor components are equal. The same invariant written in strains is $k'[\varepsilon_{23}(\varepsilon_{11}-\varepsilon_{22})+2\varepsilon_{13}\varepsilon_{12}]=\tfrac12k'[e_4(e_1-e_2)+e_5e_6]$, so $C_{14}=C_{56}=\tfrac12k'$.

**"Invert the matrix."** Write the normal strains in terms of $\varepsilon_{11}-\varepsilon_{22}$, $\varepsilon_{11}+\varepsilon_{22}$ and $\varepsilon_{33}$. The other invariants in $W$ that contain the shears or the difference $\varepsilon_{11}-\varepsilon_{22}$ are then the squared moduli of the strain analogues of $p$ and $q$. They give $C_{55}=C_{44}$ and $C_{66}=\tfrac12(C_{11}-C_{12})$. Hence

$$\sigma_1-\sigma_2=(C_{11}-C_{12})(e_1-e_2)+2C_{14}e_4,\qquad \sigma_4=C_{14}(e_1-e_2)+C_{44}e_4,$$

$$\sigma_5=C_{44}e_5+C_{14}e_6,\qquad \sigma_6=C_{14}e_5+\tfrac12(C_{11}-C_{12})e_6 .$$

With $\Delta=(C_{11}-C_{12})C_{44}-2C_{14}^2$, the first pair has determinant $\Delta$ and the second $\Delta/2$. Solving both for the strains yields

$$S_{14}=-\frac{C_{14}}{\Delta},\qquad S_{44}=\frac{C_{11}-C_{12}}{\Delta},\qquad S_{56}=-\frac{2C_{14}}{\Delta}.$$

**"Insert numbers."** Compiled values for quartz at 298 K (Xie 2023) are $C_{11}=$ 86.79 GPa, $C_{12}=$ 6.986 GPa, $C_{13}=$ 11.75 GPa, $C_{33}=$ 105.49 GPa and $C_{44}=$ 58.32 GPa. For $C_{14}$ the assumed value is 20 GPa, so the compliances below belong to a model crystal with quartz symmetry. Its $6\times6$ stiffness matrix is positive definite and hence invertible.

The sign of $C_{14}$ includes a choice of axes. A half turn of the axes about $x_3$ reverses $x_1$ and $x_2$, and $C_{1123}$ carries three such indices, so it changes sign. The same holds for $S_{1123}$ and $S_{3112}$.

| Matrix entry | Value (GPa$^{-1}$) | Divide by | Tensor component | Value (GPa$^{-1}$) |
|---|---|---|---|---|
| $S_{14}$ | −0.00519 | 2 | $S_{1123}$ | −0.00259 |
| $S_{56}$ | −0.0104 | 4 | $S_{3112}$ | −0.00259 |
| $S_{44}$ | 0.0207 | 4 | $S_{2323}$ | 0.00518 |

**"Check the conversion on a strain."** Apply a shear stress $\sigma_{12}=\sigma_{21}=$ 0.1 GPa alone. The matrix route gives $\varepsilon_{13}=\tfrac12e_5=\tfrac12S_{56}\sigma_6=$ −5.19 × 10⁻⁴. The tensor route has two terms, $\varepsilon_{31}=S_{3112}\sigma_{12}+S_{3121}\sigma_{21}=2S_{3112}\sigma_{12}$, and gives the same strain. Dividing $S_{56}$ by 2 in place of 4 would double it.

Apply instead $\sigma_{11}=$ 0.1 GPa alone. Then $\varepsilon_{23}=\tfrac12S_{14}\sigma_1=S_{2311}\sigma_{11}=$ −2.59 × 10⁻⁴, with one term in the tensor sum. The two strains differ by a factor of 2 although the tensor components are equal, because a shear stress enters the sum twice and a normal stress once.